# Long Shear-Horizontal Waves in a Layered Stack: the Slowness Ellipse: a numerical check

```python
"""
Long shear-horizontal (SH) waves in a periodic stack of isotropic layers.
Result under test, in the limit of small frequency times period:
    <mu> sx^2 + sz^2 / <1/mu> = <rho>
mu: shear modulus, rho: density, <...>: thickness-weighted mean over a period,
sx, sz: slowness (wave number / angular frequency) along and across the layers.
h: layer thicknesses, d: period, w: angular frequency, kx, kz: wave numbers.
The worked example is computed in atomic units and printed in practical units.
"""
import numpy as np
from scipy.constants import physical_constants, e, k as k_boltzmann
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.special import i0

HARTREE = physical_constants["Hartree energy"][0]
BOHR = physical_constants["Bohr radius"][0]
M_E = physical_constants["electron mass"][0]
GPA = 1e9 * BOHR**3 / HARTREE
GCC = 1e3 * BOHR**3 / M_E
NM = 1e-9 / BOHR
MEV = 1e-3 * e / HARTREE
KMS = 1e3 / physical_constants["atomic unit of velocity"][0]
EV_A3 = e / HARTREE * (BOHR * 1e10)**3


def means(h, mu, rho):
    """Arithmetic mean modulus, mean compliance, mean density."""
    return tuple(np.average(q, weights=h) for q in (mu, 1 / mu, rho))


def bloch_fe(h, mu, rho, kx, kz, n=20):
    """Two lowest w^2 and modes from linear finite elements, n per layer."""
    length, m, r = (np.repeat(q, n) for q in (h / n, mu, rho))
    size = len(length)
    stiffness = np.zeros((size, size), complex)
    mass = np.zeros((size, size), complex)
    for j in range(size):
        last = j == size - 1
        phase = np.array([1, np.exp(1j * kz * h.sum()) if last else 1])
        twist = np.outer(phase.conj(), phase)
        overlap = length[j] / 6 * np.array([[2, 1], [1, 2]])
        gradient = np.array([[1, -1], [-1, 1]]) / length[j]
        idx = np.ix_([j, (j + 1) % size], [j, (j + 1) % size])
        stiffness[idx] += m[j] * (gradient + kx**2 * overlap) * twist
        mass[idx] += r[j] * overlap * twist
    return eigh(stiffness, mass, subset_by_index=[0, 1])


def trace_period(h, mu, rho, w, kx):
    """Trace of the one-period transfer matrix, from matrix exponentials."""
    scale = w * np.sqrt(mu[0] * rho[0])
    total = np.eye(2)
    for hj, mj, rj in zip(h, mu, rho):
        g = mj * kx**2 - rj * w**2
        total = expm(hj * np.array([[0, scale / mj], [g / scale, 0]])) @ total
    return np.trace(total)


def ellipse_slowness(h, mu, rho, angle):
    """Slowness on the ellipse; angle is measured from the layer normal."""
    m, c, r = means(h, mu, rho)
    return np.sqrt(r / (m * np.sin(angle)**2 + np.cos(angle)**2 / c))


def true_slowness(h, mu, rho, w, angle):
    """Slowness at finite frequency from the Bloch condition."""
    s0 = ellipse_slowness(h, mu, rho, angle)

    def mismatch(s):
        return (trace_period(h, mu, rho, w, w * s * np.sin(angle))
                - 2 * np.cos(w * s * np.cos(angle) * h.sum()))
    return brentq(mismatch, 0.98 * s0, 1.3 * s0, xtol=1e-13 * s0)


# Test: four unequal layers approach the ellipse with a quadratic error.
h4 = np.array([1.0, 0.5, 2.0, 0.8])
mu4 = np.array([1.0, 6.0, 2.5, 0.4])
rho4 = np.array([1.0, 2.5, 0.7, 1.6])
d4 = h4.sum()
for angle in np.radians([0, 30, 60, 90]):
    errors = []
    for kd in (0.2, 0.1):
        k = kd / d4
        w2 = bloch_fe(h4, mu4, rho4, k * np.sin(angle), k * np.cos(angle))[0][0]
        errors.append(w2 * ellipse_slowness(h4, mu4, rho4, angle)**2 / k**2 - 1)
    assert abs(errors[0]) < 0.02
    assert 3.7 < errors[0] / errors[1] < 4.3

# Test: Bloch condition against diagonalization at a wavelength not long.
kx, kz = 0.9 / d4, 1.2 / d4
w_fe = np.sqrt(bloch_fe(h4, mu4, rho4, kx, kz, 40)[0][0])
assert abs(trace_period(h4, mu4, rho4, w_fe, kx) - 2 * np.cos(kz * d4)) < 1e-3

# Test: remainder bound of the trace for random stacks.
rng = np.random.default_rng(7)
for _ in range(200):
    h, mu, rho = rng.uniform(0.2, 3, (3, 4))
    w, kx = rng.uniform(0.1, 0.6, 2)
    g = mu * kx**2 - rho * w**2
    compliance = np.sum(h / mu)
    eps = compliance * np.sum(h * abs(g))
    rest = trace_period(h, mu, rho, w, kx) - 2 - compliance * np.sum(h * g)
    assert abs(rest) <= i0(2 * np.sqrt(eps)) - 1 - eps + 1e-10

# Worked example: rough TiN values and a round soft model layer.
h = np.array([10.0, 10.0]) * NM
mu = np.array([200.0, 30.0]) * GPA
rho = np.array([5.4, 2.2]) * GCC
d = h.sum()
mu_along, compliance, rho_mean = means(h, mu, rho)
mu_across = 1 / compliance
v_along = np.sqrt(mu_along / rho_mean)
v_across = np.sqrt(mu_across / rho_mean)

# Test: common traction across the layers, common displacement along them.
mode = bloch_fe(h, mu, rho, 0, 0.02 / d)[1][:, 0]
strain = np.diff(np.append(mode, mode[0] * np.exp(0.02j))) / np.repeat(h / 20, 20)
traction = strain * np.repeat(mu, 20)
traction_spread = np.max(abs(traction / traction.mean() - 1))
strain_ratio = np.mean(abs(strain[20:])) / np.mean(abs(strain[:20]))
assert traction_spread < 0.03
assert abs(strain_ratio * mu[1] / mu[0] - 1) < 0.01
mode = bloch_fe(h, mu, rho, 0.02 / d, 0)[1][:, 0]
displacement_spread = np.max(abs(mode / mode.mean() - 1))
assert displacement_spread < 1e-3

# Test: leading two-layer correction to the ellipse.
w_small = 0.1 * v_across / d
for fraction in (0.0, 0.5, 0.95):
    sx = fraction / v_along
    r = rho - mu * sx**2
    tr = trace_period(h, mu, rho, w_small, w_small * sx)
    sz2 = (np.arccos(tr / 2) / (w_small * d))**2
    excess = sz2 - compliance * np.average(r, weights=h)
    predicted = (w_small * h[0] * h[1] / d)**2 / 12 * (r[1] / mu[0] - r[0] / mu[1])**2
    assert abs(excess / predicted - 1) < 0.02

# Test: equal impedances make the ellipse point exact at all frequencies.
sx2 = (mu[0] * rho[0] - mu[1] * rho[1]) / (mu[0]**2 - mu[1]**2)
sz2 = compliance * (rho_mean - mu_along * sx2)
assert np.all(rho - mu * sx2 > 0) and sz2 > 0
for phase in (0.3, 1.0, 2.5, 5.0):
    w = phase * v_across / d
    tr = trace_period(h, mu, rho, w, w * np.sqrt(sx2))
    assert abs(tr - 2 * np.cos(w * np.sqrt(sz2) * d)) < 1e-9
w = v_across / d
assert abs(trace_period(h, mu, rho, w, 0) - 2 * np.cos(1.0)) > 1e-3
clear_angle = np.degrees(np.arctan2(np.sqrt(sx2), np.sqrt(sz2)))

# Test: decay caused by random thickness, by a long product of matrices.
# The log of the growth has a statistical spread near 12 percent here;
# the tolerance of 50 percent is about four such spreads.
w = 0.05 * MEV
roughness = 0.05
periods = 2_000_000
z_mean = np.sqrt(mu_across * rho_mean)
z_layer = np.sqrt(mu * rho) / z_mean
q_layer = w * np.sqrt(rho / mu)
u, t = 1.0, 0.0
for _ in range(20):
    hs = h * (1 + roughness * rng.standard_normal((periods // 20, 2)))
    c1, c2 = np.cos(q_layer * hs).T
    s1, s2 = np.sin(q_layer * hs).T
    z1, z2 = z_layer
    m11 = c2 * c1 - s2 * s1 * z1 / z2
    m12 = c2 * s1 / z1 + s2 * c1 / z2
    m21 = -z2 * s2 * c1 - z1 * c2 * s1
    m22 = c2 * c1 - s2 * s1 * z2 / z1
    for a, b, c, f in zip(m11.tolist(), m12.tolist(), m21.tolist(), m22.tolist()):
        u, t = a * u + b * t, c * u + f * t
decay = np.log(np.hypot(u, t)) / periods
relative = roughness * h * (1 / (mu * compliance * d) - rho / (rho_mean * d))
decay_estimate = (w * d / v_across)**2 * np.sum(relative**2) / 8
assert abs(decay / decay_estimate - 1) < 0.5

# First stop band for travel straight across the layers.
edges = np.sqrt(bloch_fe(h, mu, rho, 0, np.pi / d, 40)[0]) / MEV
assert edges[1] > edges[0] > 0.2

# Sizes of neglected effects, from rough or assumed inputs.
tin_c44, tin_c_prime = 170.0 * GPA, 230.0 * GPA
along_100 = np.average([tin_c44, mu[1]], weights=h)
along_110 = np.average([tin_c_prime, mu[1]], weights=h)
across_001 = 1 / np.average([1 / tin_c44, 1 / mu[1]], weights=h)
film_stress = -2.0 * GPA
stress_shift = film_stress * h[0] / d / mu_along
weak_h, weak_mu = 0.3 * NM, 10.0 * GPA
h_weak = np.array([h[0], weak_h, h[1], weak_h])
mu_weak = np.array([mu[0], weak_mu, mu[1], weak_mu])
across_weak = 1 / np.average(1 / mu_weak, weights=h_weak)
softening_rate, heating = 1e-4, 100.0
soft_speed = np.sqrt(1 - softening_rate * heating) - 1
plane_spacing = 0.21 * NM
lattice_shift = (w / v_across * plane_spacing)**2 / 24

print("INPUTS (TiN values rough; soft layer is a model)")
print(f"thickness TiN, soft: {h[0]/NM:.1f}, {h[1]/NM:.1f} nm")
print(f"shear modulus TiN, soft: {mu[0]/GPA:.0f}, {mu[1]/GPA:.0f} GPa")
print(f"density TiN, soft: {rho[0]/GCC:.1f}, {rho[1]/GCC:.1f} g/cm3")
print("EFFECTIVE MEDIUM")
print(f"period: {d/NM:.1f} nm")
print(f"mean density: {rho_mean/GCC:.2f} g/cm3")
print(f"modulus along: {mu_along/GPA:.2f} GPa = {mu_along/EV_A3:.4f} eV/A^3")
print(f"modulus across: {mu_across/GPA:.2f} GPa = {mu_across/EV_A3:.4f} eV/A^3")
print(f"modulus ratio along/across: {mu_along/mu_across:.3f}")
print(f"speed along: {v_along/KMS:.3f} km/s")
print(f"speed across: {v_across/KMS:.3f} km/s")
print(f"slowness semi-axis along: {KMS/v_along:.4f} s/km")
print(f"slowness semi-axis across: {KMS/v_across:.4f} s/km")
print("SHARED FIELDS (wave number times period = 0.02)")
print(f"across: traction spread {100*traction_spread:.2f} %")
print(f"across: strain ratio soft/TiN {strain_ratio:.3f}")
print(f"along: displacement spread {100*displacement_spread:.4f} %")
print("FINITE FREQUENCY (angle from layer normal; slowness in s/km)")
for energy in (0.05, 0.20):
    wq = energy * MEV
    print(f"energy {energy:.2f} meV, wavelength on the ellipse across, along: "
          f"{2*np.pi*v_across/wq/NM:.1f}, {2*np.pi*v_along/wq/NM:.1f} nm")
    for degrees in (0, 30, 60, 90):
        s_ell = ellipse_slowness(h, mu, rho, np.radians(degrees))
        s_true = true_slowness(h, mu, rho, wq, np.radians(degrees))
        print(f"  {degrees:2d} deg: ellipse {s_ell*KMS:.5f}, true {s_true*KMS:.5f}, "
              f"excess {100*(s_true/s_ell-1):.3f} %")
print(f"reflection-free angle: {clear_angle:.2f} deg")
print(f"first stop band across: {edges[0]:.3f} to {edges[1]:.3f} meV")
print(f"thermal energy at 300 K: {k_boltzmann*300/e*1e3:.2f} meV")
print("NEGLECTED EFFECTS (rough or assumed inputs)")
print(f"TiN crystal c44, (c11-c12)/2: {tin_c44/GPA:.0f}, {tin_c_prime/GPA:.0f} GPa")
print(f"(001) TiN, along [100]: modulus {100*(along_100/mu_along-1):+.1f} %")
print(f"(001) TiN, along [110]: modulus {100*(along_110/mu_along-1):+.1f} %")
print(f"(001) TiN, across: modulus {100*(across_001/mu_across-1):+.1f} %")
print(f"TiN film stress {film_stress/GPA:.1f} GPa: modulus along {100*stress_shift:+.2f} %")
print(f"weak interlayers, two per period: {weak_h/NM:.1f} nm, {weak_mu/GPA:.0f} GPa")
print(f"  modulus across with them: {across_weak/GPA:.2f} GPa, "
      f"change {100*(across_weak/mu_across-1):+.1f} %")
print(f"softening {softening_rate:.0e} per K over {heating:.0f} K: "
      f"speeds {100*soft_speed:+.2f} %")
print(f"atomic planes {plane_spacing/NM:.2f} nm apart, 0.05 meV: "
      f"speed shift about {100*lattice_shift:.1e} %")
print(f"thickness disorder: {100*roughness:.0f} % rms, energy 0.05 meV")
print(f"  amplitude decay length, random product: {d/decay/NM/1000:.0f} um")
print(f"  amplitude decay length, estimate: {d/decay_estimate/NM/1000:.0f} um")
print("PASS")
```

Output:

```
INPUTS (TiN values rough; soft layer is a model)
thickness TiN, soft: 10.0, 10.0 nm
shear modulus TiN, soft: 200, 30 GPa
density TiN, soft: 5.4, 2.2 g/cm3
EFFECTIVE MEDIUM
period: 20.0 nm
mean density: 3.80 g/cm3
modulus along: 115.00 GPa = 0.7178 eV/A^3
modulus across: 52.17 GPa = 0.3256 eV/A^3
modulus ratio along/across: 2.204
speed along: 5.501 km/s
speed across: 3.705 km/s
slowness semi-axis along: 0.1818 s/km
slowness semi-axis across: 0.2699 s/km
SHARED FIELDS (wave number times period = 0.02)
across: traction spread 1.18 %
across: strain ratio soft/TiN 6.667
along: displacement spread 0.0011 %
FINITE FREQUENCY (angle from layer normal; slowness in s/km)
energy 0.05 meV, wavelength on the ellipse across, along: 306.5, 455.0 nm
   0 deg: ellipse 0.26988, true 0.27052, excess 0.240 %
  30 deg: ellipse 0.23660, true 0.23672, excess 0.050 %
  60 deg: ellipse 0.19563, true 0.19563, excess 0.003 %
  90 deg: ellipse 0.18178, true 0.18181, excess 0.018 %
energy 0.20 meV, wavelength on the ellipse across, along: 76.6, 113.8 nm
   0 deg: ellipse 0.26988, true 0.28429, excess 5.340 %
  30 deg: ellipse 0.23660, true 0.23876, excess 0.910 %
  60 deg: ellipse 0.19563, true 0.19572, excess 0.045 %
  90 deg: ellipse 0.18178, true 0.18231, excess 0.292 %
reflection-free angle: 52.14 deg
first stop band across: 0.285 to 0.642 meV
thermal energy at 300 K: 25.85 meV
NEGLECTED EFFECTS (rough or assumed inputs)
TiN crystal c44, (c11-c12)/2: 170, 230 GPa
(001) TiN, along [100]: modulus -13.0 %
(001) TiN, along [110]: modulus +13.0 %
(001) TiN, across: modulus -2.3 %
TiN film stress -2.0 GPa: modulus along -0.87 %
weak interlayers, two per period: 0.3 nm, 10 GPa
  modulus across with them: 46.47 GPa, change -10.9 %
softening 1e-04 per K over 100 K: speeds -0.50 %
atomic planes 0.21 nm apart, 0.05 meV: speed shift about 7.7e-05 %
thickness disorder: 5 % rms, energy 0.05 meV
  amplitude decay length, random product: 578 um
  amplitude decay length, estimate: 566 um
PASS
```
